**Unpolarised-source photoelectron factor and its magic angle**

The program tests \(W(\gamma)=1-(\beta/4)(3\cos^2\gamma-1)\), where \(\gamma\) is the angle between photon and electron directions and \(\beta\) is the dipole asymmetry parameter. It builds p-subshell amplitudes by quadrature and asserts that their incoherent polarisation average agrees with this formula for positive and negative \(\beta\). It also asserts the formula for \(\beta\), the result for circular light, the term added by partial linear polarisation, and the slope at the magic angle. The magic angle is found numerically as the crossing of two subshell distributions, at 54.7356°. Further assertions cover the acceptance-cone factor, the isotropic scattering signal against the Chandrasekhar H function, and the photon-momentum asymmetry against its linear estimate. For rough inputs in the regime of copper 2s and 2p lines, the output shows a false intensity-ratio factor of 1.111 at 90° and 1.000 at the magic angle. It also shows that polarisation by a kinematic crystal monochromator can shift the 2s intensity at the magic angle by up to about 9%. The photon-momentum asymmetry printed for that angle is also about 9%, but it belongs to a hydrogen-like 1s orbital; for copper 2s at the same kinetic energy it is only about 3%.

## Numerical verification

```python
# Result under test: for an unpolarised photon beam and randomly oriented
# achiral targets the dipole photoelectron distribution (unit mean) is
#     W(gamma) = 1 - (beta/4) * (3 cos(gamma)^2 - 1),
# gamma = angle between photon direction and electron direction,
# beta = asymmetry parameter defined with linear polarisation by
#     1 + beta * P2(cos theta), theta measured from the polarisation.
# W = 1 for every beta at the magic angle, cos(gamma)^2 = 1/3.
# The photon travels along z; polarisations lie in the x-y plane.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def legendre2(x):
    return 1.5 * x**2 - 0.5


def unpolarised_factor(beta, gamma):
    return 1 - beta / 4 * (3 * np.cos(gamma)**2 - 1)


def direction(gamma, phi=0.0):
    return np.array([np.sin(gamma) * np.cos(phi),
                     np.sin(gamma) * np.sin(phi), np.cos(gamma)])


# Quadrature over the unit sphere, exact for the low degrees used here
nodes, node_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2 * np.pi * np.arange(16) / 16
sphere = np.array([direction(np.arccos(c), a) for c in nodes for a in azimuths])
sphere_weights = np.repeat(node_weights, 16) / 32      # sums to one


def raw_intensity(pol, k, waves):
    """p subshell: project (pol.r) r_j on s and d waves, sum over j."""
    radial_s, radial_d, phase = waves
    source = (sphere @ pol)[:, None] * sphere
    overlap = sphere @ k
    s_part = sphere_weights @ source
    d_part = 5 * (sphere_weights * legendre2(overlap)) @ source
    amplitude = (radial_s * s_part
                 + (-1j)**2 * radial_d * np.exp(1j * phase) * d_part)
    return np.sum(np.abs(amplitude)**2)


x_pol = np.array([1.0, 0.0, 0.0])
y_pol = np.array([0.0, 1.0, 0.0])
circular = (x_pol + 1j * y_pol) / np.sqrt(2)


def mean_and_beta(waves):
    values = np.array([raw_intensity(x_pol, k, waves) for k in sphere])
    mean = sphere_weights @ values
    beta = 5 * (sphere_weights @ (values * legendre2(sphere @ x_pol))) / mean
    return mean, beta


def averaged_intensity(gamma, waves, mean):
    """Incoherent average over many transverse linear polarisations."""
    k = direction(gamma, 0.37)
    angles = np.pi * np.arange(12) / 12
    return np.mean([raw_intensity(np.cos(a) * x_pol + np.sin(a) * y_pol,
                                  k, waves) for a in angles]) / mean


# Amplitude-level tests for positive and negative beta
wave_sets = [(0.4, 1.0, 2.0), (0.9, 0.7, 0.3), (1.0, 0.2, 1.1)]
test_results = []
for waves in wave_sets:
    mean, beta = mean_and_beta(waves)
    S, D, phase = waves
    beta_formula = (2 * D**2 - 4 * S * D * np.cos(phase)) / (S**2 + 2 * D**2)
    assert abs(beta - beta_formula) < 1e-11
    for k in sphere[::11]:
        linear = raw_intensity(x_pol, k, waves) / mean
        assert abs(linear - 1 - beta * legendre2(k @ x_pol)) < 1e-11
    for gamma in np.radians([0, 25, 60, 90, 140]):
        expected = unpolarised_factor(beta, gamma)
        assert abs(averaged_intensity(gamma, waves, mean) - expected) < 1e-11
        k = direction(gamma, 0.8)
        ix, iy, ic = [raw_intensity(p, k, waves) / mean
                      for p in (x_pol, y_pol, circular)]
        assert abs((ix + iy) / 2 - expected) < 1e-11
        assert abs(ic - expected) < 1e-11
        P = 0.3
        partial = (1 + P) / 2 * ix + (1 - P) / 2 * iy
        extra = 0.75 * beta * P * np.sin(gamma)**2 * np.cos(1.6)
        assert abs(partial - expected - extra) < 1e-11
    sphere_mean = sphere_weights @ np.array(
        [averaged_intensity(np.arccos(k[2]), waves, mean) for k in sphere])
    assert abs(sphere_mean - 1) < 1e-11
    test_results.append((mean, beta))

# Magic angle: where two different subshell models give equal intensity
(mean_a, beta_a), (mean_b, beta_b) = test_results[:2]
magic = brentq(lambda g: averaged_intensity(g, wave_sets[0], mean_a)
               - averaged_intensity(g, wave_sets[1], mean_b), 0.3, 1.4,
               xtol=1e-13)
assert abs(magic - np.arccos(1 / np.sqrt(3))) < 1e-10
step = 1e-4
slope = (averaged_intensity(magic + step, wave_sets[0], mean_a)
         - averaged_intensity(magic - step, wave_sets[0], mean_a)) / (2 * step)
assert abs(slope - beta_a / np.sqrt(2)) < 1e-6
reflection_magic = np.pi - magic

# Rough, round model values in the regime of Cu 2s and 2p with Al K-alpha,
# except the albedo, which is lower than that of copper
photon_eV, binding_2s_eV = 1487.0, 1100.0
beta_2s, beta_2p = 2.0, 1.4
bragg_deg, cone_deg, albedo = 78.0, 10.0, 0.2
kinetic_eV = photon_eV - binding_2s_eV

# Polarisation produced by a kinematic crystal monochromator
transmission = np.cos(2 * np.radians(bragg_deg))**2
degree_P = (1 - transmission) / (1 + transmission)
pol_2s, pol_2p = beta_2s * degree_P / 2, beta_2p * degree_P / 2

# Round acceptance cone: direct average of W about a tilted axis
cone = np.radians(cone_deg)
cone_factor = np.cos(cone) * (1 + np.cos(cone)) / 2


def cone_average(beta, gamma):
    cos_local = (1 + np.cos(cone)) / 2 + (1 - np.cos(cone)) / 2 * nodes
    total = 0.0
    for c, w in zip(cos_local, node_weights / 2):
        cos_gamma = (np.cos(gamma) * c + np.sin(gamma)
                     * np.sqrt(1 - c**2) * np.cos(azimuths))
        total += w * np.mean(unpolarised_factor(beta, np.arccos(cos_gamma)))
    return total


for gamma in (0.5, magic, 1.4):
    expected = 1 + cone_factor * (unpolarised_factor(2.0, gamma) - 1)
    assert abs(cone_average(2.0, gamma) - expected) < 1e-11

# Elastic scattering: walks traced back from the detector, normal emission,
# lengths in total transport mean free paths, uniform emitters at depth > 0
rng = np.random.default_rng(7)
walks = 400000
photon_axes = np.array([direction(g) for g in (np.pi / 2, magic, 0.4)])
depth = np.zeros(walks)
heading = np.tile([0.0, 0.0, 1.0], (walks, 1))
isotropic_signal, anisotropic_signal, weight = 0.0, np.zeros(3), 1.0
for _ in range(12):
    depth = depth + heading[:, 2] * rng.exponential(size=len(depth))
    inside = depth > 0
    depth, heading = depth[inside], heading[inside]
    cosines = heading @ photon_axes.T
    isotropic_signal += weight * len(depth) / walks
    anisotropic_signal += weight * np.sum(-(3 * cosines**2 - 1) / 4,
                                          axis=0) / walks
    weight *= albedo
    cos_new = rng.uniform(-1, 1, len(depth))
    phi_new = rng.uniform(0, 2 * np.pi, len(depth))
    sin_new = np.sqrt(1 - cos_new**2)
    heading = np.column_stack([sin_new * np.cos(phi_new),
                               sin_new * np.sin(phi_new), cos_new])

# Isotropic part against the Chandrasekhar H function at normal emission
mu, mu_weights = np.polynomial.legendre.leggauss(40)
mu, mu_weights = (mu + 1) / 2, mu_weights / 2
H = np.ones(40)


def h_function(m, h_nodes):
    integral = np.sum(mu_weights * mu * h_nodes / (m + mu))
    return 1 / (np.sqrt(1 - albedo) + albedo / 2 * integral)


for _ in range(60):
    H = np.array([h_function(m, H) for m in mu])
isotropic_theory = h_function(1.0, H) / np.sqrt(1 - albedo)
# Monte Carlo noise is of order 2e-4 in these sums
assert abs(isotropic_signal - isotropic_theory) < 2e-3
assert abs(anisotropic_signal[1]) < 1e-3
beta_reduction = anisotropic_signal[0] / isotropic_signal / 0.25
other_reduction = (anisotropic_signal[2] / isotropic_signal
                   / (unpolarised_factor(1.0, 0.4) - 1))
assert abs(beta_reduction - other_reduction) < 5e-3

# Photon momentum: hydrogen-like 1s orbital, plane-wave final state, a.u.
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
light_speed = 1 / const.fine_structure
momentum = np.sqrt(2 * kinetic_eV / hartree_eV)
charge = np.sqrt(2 * binding_2s_eV / hartree_eV)
photon_momentum = photon_eV / hartree_eV / light_speed
v_over_c = momentum / light_speed


def retarded_intensity(gamma):
    q = np.linalg.norm(momentum * direction(gamma)
                       - np.array([0, 0, photon_momentum]))
    transform = quad(lambda r: r * np.sin(q * r) / q * np.exp(-charge * r),
                     0, 40 / charge, epsabs=1e-13, epsrel=1e-11, limit=300)[0]
    return np.sin(gamma)**2 * transform**2


forward = retarded_intensity(magic)
backward = retarded_intensity(reflection_magic)
asymmetry = (forward - backward) / (forward + backward)
# The linear law omits terms of relative order (v/c)^2 and photon/(m c^2)
assert abs(asymmetry / (4 * v_over_c * np.cos(magic)) - 1) < 0.02

print(f"Magic angle: {np.degrees(magic):.4f} deg")
print(f"Supplementary magic angle: {np.degrees(reflection_magic):.4f} deg")
for (S, D, phase), (_, beta) in zip(wave_sets, test_results):
    print(f"p-subshell test S={S:.1f}, D={D:.1f}, phase={phase:.1f} rad: "
          f"beta={beta:.4f}")
print(f"Photon energy (rough input): {photon_eV:.0f} eV")
print(f"2s binding energy (rough input): {binding_2s_eV:.0f} eV")
print(f"2s kinetic energy: {kinetic_eV:.0f} eV")
print(f"beta inputs (no unit): 2s {beta_2s:.1f}, 2p {beta_2p:.1f}")
for gamma in (np.pi / 2, np.radians(110), reflection_magic, np.radians(135)):
    w_s = unpolarised_factor(beta_2s, gamma)
    w_p = unpolarised_factor(beta_2p, gamma)
    print(f"gamma={np.degrees(gamma):.2f} deg: W_2s={w_s:.4f}, "
          f"W_2p={w_p:.4f}, false ratio factor={w_s / w_p:.4f}")
for name, beta in (("2s", beta_2s), ("2p", beta_2p)):
    shift = unpolarised_factor(beta, magic + np.radians(1)) - 1
    print(f"W change, 54.74 deg plus 1 deg, {name}: {100 * shift:.2f} %")
print(f"Bragg angle (rough input): {bragg_deg:.0f} deg")
print(f"Crystal intensity ratio of polarisations: {transmission:.4f}")
print(f"Degree of linear polarisation P: {degree_P:.4f}")
print(f"Largest polarisation shift at magic angle, 2s: {100 * pol_2s:.2f} %")
print(f"Largest polarisation shift at magic angle, 2p: {100 * pol_2p:.2f} %")
print(f"2s/2p ratio factor, cos(2 phi)=+1: {(1 + pol_2s) / (1 + pol_2p):.4f}")
print(f"2s/2p ratio factor, cos(2 phi)=-1: {(1 - pol_2s) / (1 - pol_2p):.4f}")
print(f"Acceptance half-angle (input): {cone_deg:.0f} deg")
print(f"Anisotropy factor of acceptance cone: {cone_factor:.4f}")
print(f"Scattering albedo (rough input): {albedo:.1f}")
print(f"Isotropic signal, random walks: {isotropic_signal:.3f} mean free paths")
print(f"Isotropic signal, H function: {isotropic_theory:.3f} mean free paths")
print(f"Effective beta / beta with scattering: {beta_reduction:.3f}")
ratio_scattered = (unpolarised_factor(beta_2s * beta_reduction, np.pi / 2)
                   / unpolarised_factor(beta_2p * beta_reduction, np.pi / 2))
print(f"2s/2p ratio factor at 90 deg with scattering: {ratio_scattered:.3f}")
print(f"2s electron speed v/c: {v_over_c:.4f}")
print(f"Photon-momentum asymmetry at magic angle: {100 * asymmetry:.1f} %")
print(f"Linear estimate 4(v/c)cos(gamma): "
      f"{400 * v_over_c * np.cos(magic):.1f} %")
print("success")
```

Printed output:

```
Magic angle: 54.7356 deg
Supplementary magic angle: 125.2644 deg
p-subshell test S=0.4, D=1.0, phase=2.0 rad: beta=1.2342
p-subshell test S=0.9, D=0.7, phase=0.3 rad: beta=-0.7975
p-subshell test S=1.0, D=0.2, phase=1.1 rad: beta=-0.2619
Photon energy (rough input): 1487 eV
2s binding energy (rough input): 1100 eV
2s kinetic energy: 387 eV
beta inputs (no unit): 2s 2.0, 2p 1.4
gamma=90.00 deg: W_2s=1.5000, W_2p=1.3500, false ratio factor=1.1111
gamma=110.00 deg: W_2s=1.3245, W_2p=1.2272, false ratio factor=1.0793
gamma=125.26 deg: W_2s=1.0000, W_2p=1.0000, false ratio factor=1.0000
gamma=135.00 deg: W_2s=0.7500, W_2p=0.8250, false ratio factor=0.9091
W change, 54.74 deg plus 1 deg, 2s: 2.45 %
W change, 54.74 deg plus 1 deg, 2p: 1.72 %
Bragg angle (rough input): 78 deg
Crystal intensity ratio of polarisations: 0.8346
Degree of linear polarisation P: 0.0902
Largest polarisation shift at magic angle, 2s: 9.02 %
Largest polarisation shift at magic angle, 2p: 6.31 %
2s/2p ratio factor, cos(2 phi)=+1: 1.0254
2s/2p ratio factor, cos(2 phi)=-1: 0.9711
Acceptance half-angle (input): 10 deg
Anisotropy factor of acceptance cone: 0.9773
Scattering albedo (rough input): 0.2
Isotropic signal, random walks: 1.206 mean free paths
Isotropic signal, H function: 1.206 mean free paths
Effective beta / beta with scattering: 0.823
2s/2p ratio factor at 90 deg with scattering: 1.096
2s electron speed v/c: 0.0389
Photon-momentum asymmetry at magic angle: 9.0 %
Linear estimate 4(v/c)cos(gamma): 9.0 %
success
```
